**Conventions.** The pressure is fixed. The liquid contains indium and phosphorus, $x$ is the mole fraction of phosphorus, and $0<x<\tfrac12$ is the indium-rich side. Liquid energies are per mole of atoms. The solid InP is a line compound: its composition is fixed at one In to one P, and its energies are per mole of In–P pairs. It is the sole solid admitted.

## Problem 1: What does one component contribute to the melt?

**Lecturer:** Take a regular solution with

$$g(x,T)=(1-x)\mu_{\rm In}^0+x\mu_{\rm P}^0+RT\left[(1-x)\ln(1-x)+x\ln x\right]+Wx(1-x),$$

where $\mu^0$ belongs to the pure liquid and $W$ is a constant. Find the two chemical potentials.

### Solution

**Lecturer:** For $n_{\rm In}$ and $n_{\rm P}$ moles the total Gibbs energy is $G=(n_{\rm In}+n_{\rm P})\,g(x,T)$, with $x=n_{\rm P}/(n_{\rm In}+n_{\rm P})$. Differentiating at fixed temperature gives

$$\mu_{\rm P}=g+(1-x)\frac{\partial g}{\partial x},\qquad \mu_{\rm In}=g-x\frac{\partial g}{\partial x}.$$

**Student:** The interaction term in $g$ is symmetric. Why shouldn't each component simply receive $Wx(1-x)$?

**Lecturer:** Because adding phosphorus also changes $x$ for all the atoms already present. The interaction part of $\mu_{\rm P}$ is

$$Wx(1-x)+(1-x)W(1-2x)=W(1-x)^2.$$

For indium it is $Wx(1-x)-xW(1-2x)=Wx^2$. The mixing entropy is treated in the same way, with the result

$$\mu_{\rm In}=\mu_{\rm In}^0+RT\ln(1-x)+Wx^2,$$
$$\mu_{\rm P}=\mu_{\rm P}^0+RT\ln x+W(1-x)^2.$$

## Problem 2: What does equilibrium with the compound require?

**Lecturer:** Let $g_s(T)$ be the Gibbs energy of one mole of solid pairs. State the condition for solid and melt to coexist.

### Solution

**Student:** For two phases I would equate the chemical potential of indium in both, then that of phosphorus. Is that not two conditions?

**Lecturer:** A line compound cannot take up indium alone, so the permitted exchange is a whole pair. Dissolve $dn$ moles of pairs. The solid loses $g_s\,dn$ and the melt gains $(\mu_{\rm In}+\mu_{\rm P})\,dn$, so

$$dG=(\mu_{\rm In}+\mu_{\rm P}-g_s)\,dn.$$

Both signs of $dn$ are possible when both phases are present. A minimum of $G$ therefore requires

$$\mu_{\rm In}(x,T)+\mu_{\rm P}(x,T)=g_s(T).$$

**Student:** One equation for two unknowns, $x$ and $T$?

**Lecturer:** Yes, and its solutions form a curve in the $(x,T)$ plane. That curve is the liquidus.

**Student:** What if phosphorus evaporates?

**Lecturer:** The condition contains the potentials of melt and solid, so it still relates $x$ to $T$ as long as these two phases are in equilibrium with each other.

## Problem 3: How do the unknown standard potentials disappear?

**Lecturer:** The compound melts at $T_m$ into a liquid of its own composition. Its fusion entropy is $S>0$ per mole of pairs, and the heat capacities of solid and stoichiometric liquid are equal. Express $g_s$ through the liquid at $x=\tfrac12$.

### Solution

**Lecturer:** Let $\Delta g(T)$ be the Gibbs energy of the stoichiometric liquid minus that of the solid, per mole of pairs. Equal heat capacities make the entropy difference independent of temperature. Hence $d\Delta g/dT=-S$, and $\Delta g(T_m)=0$ fixes the constant:

$$\Delta g(T)=S(T_m-T).$$

One mole of pairs of stoichiometric liquid has the Gibbs energy $\mu_{\rm In}(\tfrac12,T)+\mu_{\rm P}(\tfrac12,T)$. Problem 1 gives

$$g_s=\mu_{\rm In}^0+\mu_{\rm P}^0-RT\ln4+\frac W2-S(T_m-T).$$

**Student:** Where does $W/2$ come from? At $x=\tfrac12$ the interaction energy is $W/4$.

**Lecturer:** That is per mole of atoms. A mole of pairs holds two moles of atoms, which gives $2\times W/4=W/2$.

**Student:** And the term $-RT\ln4$? The fusion entropy already contains the disorder of the liquid, so aren't we counting it twice?

**Lecturer:** No. $S$ compares the solid with the mixed liquid, whereas $\mu_{\rm In}^0+\mu_{\rm P}^0$ describes the separate liquids. The terms $-RT\ln4+W/2$ carry us from the separate liquids to the mixed one, and $-S(T_m-T)$ carries us from there to the solid. Each step is taken once.

## Problem 4: What is the liquidus?

**Lecturer:** Combine the last three results and solve for $T$.

### Solution

**Lecturer:** Insert the potentials into the equilibrium condition. The standard potentials cancel, leaving

$$RT\ln[x(1-x)]+W\left[x^2+(1-x)^2\right]=-RT\ln4+\frac W2-S(T_m-T).$$

Since $x^2+(1-x)^2-\tfrac12=2(x-\tfrac12)^2$, this becomes

$$RT\ln[4x(1-x)]+2W\left(x-\tfrac12\right)^2=-S(T_m-T).\tag{A}$$

Collecting the terms in $T$ yields

$$\boxed{T(x)=\frac{S\,T_m+2W\left(x-\tfrac12\right)^2}{S-R\ln[4x(1-x)]}}$$

Because $4x(1-x)\le1$, the logarithm is not positive and the denominator is at least $S$. At $x=\tfrac12$ the formula returns $T_m$.

**Student:** A positive $W$ means that In and P mix with an energy cost. Yet your formula says that it raises the liquidus. Shouldn't a costly liquid melt out of the solid at a higher temperature everywhere, including at $x=\tfrac12$?

**Lecturer:** We hold $T_m$ and $S$ fixed while we vary $W$, so the cost at $x=\tfrac12$ is already contained in them. What remains is the difference between the pair's cost in the actual melt and in the stoichiometric one. At fixed $x$,

$$\frac{\partial T}{\partial W}=\frac{2(x-\frac12)^2}{S-R\ln[4x(1-x)]},$$

which vanishes at $x=\tfrac12$ and is positive elsewhere.

**Student:** What if $W$ depends on temperature?

**Lecturer:** Equation (A) was derived at one temperature, so it holds with $W(T)$ in place of $W$, provided $S$ is still the constant total fusion entropy. For $W(T)=a-bT$ the terms in $T$ can again be collected:

$$T(x)=\frac{S\,T_m+2a(x-\frac12)^2}{S-R\ln[4x(1-x)]+2b(x-\frac12)^2},$$

provided that the denominator is positive. From here on $W$ is constant again.

## Problem 5: Does the curve really peak at the compound?

**Lecturer:** Find the slope of the liquidus and relate it to the stability of the melt.

### Solution

**Lecturer:** Write $D(x)=S-R\ln[4x(1-x)]$ and differentiate $T D=ST_m+2W(x-\frac12)^2$. With $D'=-R(1-2x)/[x(1-x)]$ this gives

$$\frac{dT}{dx}=\frac{1-2x}{D(x)}\left[\frac{RT}{x(1-x)}-2W\right].$$

The bracket is the second derivative $\partial^2g/\partial x^2$ of the melt's Gibbs energy.

**Student:** So a liquidus that falls on its way towards the compound is possible?

**Lecturer:** The formula can produce one. On the indium-rich side $1-2x$ and $D$ are positive, so the slope is negative exactly where $\partial^2g/\partial x^2<0$. There the melt is unstable against separation into two liquids, and that part of the curve is no stable liquidus.

**Student:** How can I exclude this without inspecting every composition?

**Lecturer:** Use $x(1-x)\le\frac14$, which gives $RT/[x(1-x)]\ge4RT$. If $W<2RT$, the bracket is positive at every composition.

Near the compound, set $u=x-\tfrac12$. The slope is then $-2u(4RT_m-2W)/S$ to first order in $u$, and integration gives

$$T\simeq T_m-\frac{2(2RT_m-W)}{S}\,u^2.$$

For $W<2RT_m$ the compound therefore sits at a rounded maximum. A larger fusion entropy flattens it.

## Problem 6: How much phosphorus does an indium-rich melt hold?

**Lecturer:** Now $T<T_m$ is given and $x$ is wanted. Assume $W<2RT$. Show that there is one indium-rich solution, and find its form for a dilute melt.

### Solution

**Lecturer:** Call the left side of (A) $f(x)$. At fixed $T$,

$$f'(x)=(1-2x)\left[\frac{RT}{x(1-x)}-2W\right]>0\qquad(0<x<\tfrac12).$$

The function rises from $-\infty$ at $x\to0$ to zero at $x=\tfrac12$. It therefore takes the negative value $-S(T_m-T)$ once.

**Student:** But (A) has $x$ inside a logarithm and in a square. Do I have to solve it numerically?

**Lecturer:** You can first separate what matters at small $x$. Use $2(x-\frac12)^2=\frac12-2x(1-x)$ and take the exponential of (A):

$$x=\frac{x_0}{1-x}\exp\left[\frac{2Wx(1-x)}{RT}\right],$$
$$x_0=\frac14\exp\left[-\frac{S(T_m-T)+W/2}{RT}\right].$$

Nothing has been dropped yet. As $x\to0$ at fixed $W/RT$, the factor multiplying $x_0$ tends to 1, so $x_0$ is the dilute limit. For $W\ge0$ that factor exceeds 1, and $x_0$ lies below the full solution.

**Student:** Then I would read an enthalpy of solution from $\ln x_0$ against $1/T$. Should it be the heat of fusion, $ST_m$?

**Lecturer:** Differentiate and see:

$$-R\,\frac{d\ln x_0}{d(1/T)}=ST_m+\frac W2.$$

The extra term follows from a cycle. Melting a mole of pairs costs $ST_m$. Separating the stoichiometric liquid into pure liquids returns $W/2$. Dissolving the mole of phosphorus in a large excess of indium costs $W$, and adding the indium to indium costs nothing. The sum is $ST_m-W/2+W=ST_m+W/2$.

## Problem 7: Apply the result to an indium-rich In–P melt

**Lecturer:** Take a model In–P melt with assumed parameters: melting temperature 1300 K, fusion entropy 60 J/(mol K) per mole of pairs, and interaction parameter 5 kJ/mol.

(a) Find the liquidus temperature at three indium-rich compositions, and compare it with an ideal melt, $W=0$.

(b) Find the phosphorus content of the saturated melt at 900 K and 850 K.

(c) One mole of melt atoms, saturated at 900 K, is cooled to 850 K in a closed vessel without loss to the vapour. How much InP forms at equilibrium?

### Solution

**Lecturer:** (a) The boxed formula gives

| $x$ | $T(x)$ in K | $T(x)$ in K for $W=0$ |
|---|---|---|
| 0.02 | 989.4 | 961.0 |
| 0.1 | 1162 | 1139 |
| 0.3 | 1276 | 1269 |

In each row the positive $W$ raises the liquidus, as Problem 4 requires.

(b) At 850 K, $2RT$ is 14.1 kJ/mol. This exceeds $W$, and it does so at every higher temperature as well. Problem 6 therefore guarantees one indium-rich solution at each temperature. Solving (A) numerically gives

- $x_1=$ 0.00737 at 900 K,
- $x_2=$ 0.00388 at 850 K.

**Student:** Was the numerical solution worth the effort? The dilute formula is a single exponential.

**Lecturer:** At 900 K it gives $x_0=$ 0.00724. The full solution is larger by 1.7 %, so you can decide from the accuracy you need.

(c) Let $n$ moles of pairs form. The melt keeps $x_1-n$ moles of phosphorus among $1-2n$ moles of atoms, and its composition must be $x_2$:

$$\frac{x_1-n}{1-2n}=x_2\quad\Longrightarrow\quad n=\frac{x_1-x_2}{1-2x_2}.$$

**Student:** Why not $n=x_1-x_2$? That is the phosphorus the melt has lost.

**Lecturer:** It is the change in mole fraction. Each pair also removes an indium atom, so the melt shrinks by $2n$, and the denominator accounts for this. The result is $n=$ 3.51 mmol of InP per mole of initial melt atoms. It contains 47.7 % of the phosphorus that was dissolved at 900 K.

**Student:** You have used the liquidus twice and a mass balance once. How do I know that the vessel as a whole is at its minimum of Gibbs energy?

**Lecturer:** At 850 K, Problem 2 gives $dG/dn=g_s-\mu_{\rm In}-\mu_{\rm P}$ for the formation of solid. As $n$ grows, the melt becomes poorer in phosphorus, because

$$\frac{d}{dn}\,\frac{x_1-n}{1-2n}=-\frac{1-2x_1}{(1-2n)^2}<0.$$

The sum $\mu_{\rm In}+\mu_{\rm P}$ then falls, since its derivative with respect to $x$ is the positive $f'(x)$ of Problem 6. So $dG/dn$ rises steadily with $n$, and its zero is the minimum. Minimising the total Gibbs energy of melt and solid directly over $n$ gives 3.51 mmol, in agreement with the mass balance.